# Decay of stacking-dependent point-charge interactions between SiC bilayers

## 1. What symmetry and dimensions fix

Between the planes of a stack of charged layers there is no charge, and the potential obeys Laplace's equation, which contains no length of its own. If every layer repeats laterally with the lattice constant $a$, the potential is a sum of plane waves $e^{i\mathbf G\cdot\mathbf r}$, where $\mathbf r$ is the lateral position and $\mathbf G$ a vector of the two-dimensional reciprocal lattice. Each wave must vary with height as $e^{\pm Gz}$, where $G=|\mathbf G|$ is a pure number divided by $a$. The decay over one bilayer height $c_0$ therefore has the form

$$D=\exp\!\left(-\text{number}\times\frac{c_0}{a}\right).$$

The size of the charges cannot enter $D$; it can enter the prefactor alone.

Symmetry also says which part of the potential matters. Sliding a layer sideways by $\boldsymbol\delta$ multiplies each Fourier component by $e^{-i\mathbf G\cdot\boldsymbol\delta}$. The component $\mathbf G=0$, the lateral average, does not change. It need not decay, but it cannot distinguish one stacking from another. All dependence on stacking sits in the components with $\mathbf G\neq0$, and these decay. What remains is to find the number, the prefactor and the conditions under which one exponential suffices.

## 2. Geometry and conventions

The repeating unit is a Si plane at height $0$ with charge $+q$ per cell and a C plane at height $d=\tfrac34c_0$ with charge $-q$ per cell. Each C atom stands directly above a Si atom, so $d$ is the length of the vertical bond. Successive units are $c_0$ apart. This unit is the same object in every polytype. Grouping the closely spaced planes instead would relabel the pairs but leave the decay per $c_0$ unchanged.

The charges are rigid points, the lateral order is perfect, and all polytypes share the same $a$, $c_0$, $d$ and $q$. SI units are used. The lateral lattice is

$$\mathbf a_1=a(1,0),\qquad \mathbf a_2=a\left(\tfrac12,\tfrac{\sqrt3}{2}\right),\qquad A=\tfrac{\sqrt3}{2}a^2,$$

with $A$ the cell area. The conditions $\mathbf a_i\cdot\mathbf b_j=2\pi\delta_{ij}$ give

$$\mathbf b_1=\frac{2\pi}{a}\left(1,-\tfrac1{\sqrt3}\right),\qquad \mathbf b_2=\frac{2\pi}{a}\left(0,\tfrac2{\sqrt3}\right).$$

Both have length $G_1=4\pi/(\sqrt3a)$, and $\mathbf b_1\cdot\mathbf b_2=-G_1^2/2$. For $\mathbf G=h\mathbf b_1+k\mathbf b_2$,

$$G=G_1\sqrt{h^2+k^2-hk}.$$

For integers not both zero the root is at least 1, so $G_1$ is the shortest nonzero length.

A unit occupies one of three lateral positions: A at $0$, B at $\boldsymbol\delta=(\mathbf a_1+\mathbf a_2)/3$, C at $2\boldsymbol\delta$. Since $3\boldsymbol\delta$ is a lattice vector, $2\boldsymbol\delta$ is equivalent to $-\boldsymbol\delta$. Two units thus have either the same letter (relative shift $0$) or different letters (relative shift $\pm\boldsymbol\delta$). Close packing forbids equal letters on adjacent units.

## 3. Potential of one plane

A plane of charges $q$ at height zero has the density $q\,\delta(z)\sum_{\mathbf R}\delta^2(\mathbf r-\mathbf R)$. One cell contains one delta function, so every Fourier coefficient of the lateral sum is $1/A$:

$$\sum_{\mathbf R}\delta^2(\mathbf r-\mathbf R)=\frac1A\sum_{\mathbf G}e^{i\mathbf G\cdot\mathbf r}.$$

Put $V=\sum_{\mathbf G}V_{\mathbf G}(z)e^{i\mathbf G\cdot\mathbf r}$ into Poisson's equation $\nabla^2V=-\rho/\varepsilon_0$. The lateral derivatives give $-G^2$, hence

$$V_{\mathbf G}''-G^2V_{\mathbf G}=-\frac{q}{\varepsilon_0A}\,\delta(z).$$

For $G\neq0$ the solution that stays bounded on both sides is $V_{\mathbf G}=Ce^{-G|z|}$. Integrating the equation across $z=0$ fixes the jump of slope: $-GC-(+GC)=-q/(\varepsilon_0A)$. Therefore

$$V_{\mathbf G}(z)=\frac{q}{2\varepsilon_0A}\,\frac{e^{-G|z|}}{G}\qquad(G\neq0).$$

For $G=0$ the equation is $V_0''=-q\,\delta(z)/(\varepsilon_0A)$. Without an external field the solution is symmetric, $V_0=-q|z|/(2\varepsilon_0A)$, up to a constant that drops out for neutral units.

## 4. Potential of the neutral unit

Subtract the potential of the C plane at height $d$ from that of the Si plane. Above the unit, $z>d$, the averages combine to

$$-\frac{q}{2\varepsilon_0A}\,[z-(z-d)]=-\frac{qd}{2\varepsilon_0A},$$

and the corrugation to

$$\frac{q}{2\varepsilon_0AG}\left[e^{-Gz}-e^{-G(z-d)}\right]=-\frac{q}{2\varepsilon_0A}\,\frac{e^{Gd}-1}{G}\,e^{-Gz}.$$

Hence, with a prime for omission of $\mathbf G=0$,

$$V(\mathbf r,z)=-\frac{q}{2\varepsilon_0A}\left[d+\sum_{\mathbf G}{}'\,e^{i\mathbf G\cdot\mathbf r}\,\frac{e^{Gd}-1}{G}\,e^{-Gz}\right]\qquad(z>d).$$

Below the unit the distances are $|z|$ and $|z|+d$, and the average is $+qd/(2\varepsilon_0A)$. The average potential thus drops by $qd/(\varepsilon_0A)$ on crossing the unit from Si to C and is constant outside it. A claim that the whole bilayer potential decays exponentially would be false; the claim holds for the corrugation.

In a full stack these steps add up, and the macroscopic field then depends on the electrical boundary conditions. For given boundary conditions the laterally averaged contribution is the same in every polytype, because sideways shifts leave the average charge of each plane unchanged.

## 5. Interaction of two units

Place a second unit $n\ge1$ bilayers higher, shifted by $\boldsymbol\Delta$. Its Si is at height $nc_0$ and its C at $nc_0+d$. Since $nc_0>d$, both see the potential of Section 4. The interaction energy per cell is

$$W_n(\boldsymbol\Delta)=qV(\boldsymbol\Delta,nc_0)-qV(\boldsymbol\Delta,nc_0+d).$$

The constant average cancels because the second unit is neutral. The remaining height factors are

$$e^{-Gnc_0}-e^{-G(nc_0+d)}=e^{-Gnc_0}(1-e^{-Gd}),$$

and their product with $e^{Gd}-1$ contains

$$(e^{Gd}-1)(1-e^{-Gd})=e^{Gd}+e^{-Gd}-2=2(\cosh Gd-1).$$

The terms $\mathbf G$ and $-\mathbf G$ combine to a cosine:

$$W_n(\boldsymbol\Delta)=-\frac{q^2}{\varepsilon_0A}\sum_{\mathbf G}{}'\,\frac{\cos(\mathbf G\cdot\boldsymbol\Delta)}{G}\,(\cosh Gd-1)\,e^{-nGc_0}.$$

The cosine is even, so $+\boldsymbol\delta$ and $-\boldsymbol\delta$ give the same energy. One number per separation then describes stacking, the energy of equal letters minus that of different letters:

$$J_n=W_n(0)-W_n(\boldsymbol\delta)=-\frac{q^2}{\varepsilon_0A}\sum_{\mathbf G}{}'\,\frac{1-\cos(\mathbf G\cdot\boldsymbol\delta)}{G}\,(\cosh Gd-1)\,e^{-nGc_0}.$$

No term is positive and some are negative, so $J_n<0$: this model favours equal letters at every separation. The reason shows in the identity

$$2(\cosh Gd-1)\,e^{-nGc_0}=e^{-G(nc_0-d)}\,(1-e^{-Gd})^2.$$

The largest exponential belongs to the distance $nc_0-d$ between the C plane of the lower unit and the Si plane of the upper one. These are the closest planes, their charges are opposite, and equal letters put their atoms directly above one another.

## 6. Which Fourier components survive

From the definitions, $\mathbf G\cdot\boldsymbol\delta=2\pi(h+k)/3$. If $h+k$ is a multiple of 3, the cosine is 1 and the term drops out of $J_n$. Otherwise the cosine is $-\tfrac12$ and the factor $1-\cos$ is $\tfrac32$.

- At $G=G_1$ the six vectors are $\pm(1,0)$, $\pm(0,1)$, $\pm(1,1)$. None has $h+k$ divisible by 3, so the weight is $6\times\tfrac32=9$.
- At $G=\sqrt3\,G_1$ they are $\pm(1,-1)$, $\pm(2,1)$, $\pm(1,2)$. All have $h+k$ divisible by 3, so the weight is zero.
- At $G=2G_1$ the vectors are twice those of the first group, and the weight is again 9.

The leading form is therefore

$$J_n\simeq-\frac{q^2}{\varepsilon_0A}\,\frac{9}{G_1}\,(\cosh G_1d-1)\,e^{-nG_1c_0}.$$

The first correction, relative to this, is

$$\eta_n=\frac12\,\frac{\cosh2G_1d-1}{\cosh G_1d-1}\,e^{-nG_1c_0}=(\cosh G_1d+1)\,e^{-nG_1c_0},$$

where $\cosh2x-1=2\sinh^2x=2(\cosh x-1)(\cosh x+1)$ was used. As $n$ grows $\eta_n$ vanishes, and so do the still faster terms. Hence

$$\frac{J_{n+1}}{J_n}\longrightarrow D=e^{-G_1c_0}=\exp\!\left(-\frac{4\pi}{\sqrt3}\,\frac{c_0}{a}\right).$$

For ideal close packing, $c_0$ is the height of a regular tetrahedron of edge $a$, so $c_0/a=\sqrt{2/3}$ and

$$D_{\rm ideal}=\exp\!\left(-\frac{4\sqrt2\,\pi}{3}\right)=e^{-5.924}=0.00267\approx\frac1{374}.$$

**Limit of a thin unit.** If $G_1d\ll1$, then $\cosh G_1d-1\simeq(G_1d)^2/2$, and with the dipole $p=qd$ per cell

$$J_n\simeq-\frac{9p^2G_1}{2\varepsilon_0A}\,e^{-nG_1c_0}.$$

The decay is unchanged. In SiC, however, $G_1d=4.45$: the expansion gives $9.9$ where $\cosh G_1d-1=41.9$, so point dipoles would underestimate the coupling about fourfold.

## 7. Numbers for a SiC geometry

Take the model inputs $a=0.308$ nm and $c_0=0.252$ nm, which lie near the rough values 0.31 nm and 0.25 nm of 4H-SiC, and the round model charge $q=1\,e$. Then $d=0.189$ nm, $A=0.08215$ nm² and

$$G_1=\frac{4\pi}{\sqrt3\times0.308\ \text{nm}}=23.56\ \text{nm}^{-1},\qquad G_1c_0=5.936,\qquad D=0.00264\approx\frac1{378}.$$

The decay length $1/G_1$ is 0.042 nm, one sixth of a bilayer. A change of $c_0$ by half a unit in its last digit moves the exponent by 0.012, which is also the difference from the ideal value. Two figures, $D\approx0.0026$ to $0.0027$, are what the geometry supports. More digits below serve to compare calculations with identical inputs.

For the prefactor, $e^2/\varepsilon_0=4\pi K$ with $K=1.440$ eV nm, so $e^2/(\varepsilon_0A)=220$ eV/nm. The leading form gives

$$J_2\simeq-220\times\frac{9}{23.56}\times41.9\times(0.002642)^2\ \text{eV}\simeq-24.6\ \text{meV}.$$

| $n$ | $J_n$, full series (meV per Si-C pair) | direct sum (meV per Si-C pair) |
|---|---|---|
| 1 | $-11214$ | $-11214$ |
| 2 | $-24.632$ | $-24.632$ |
| 3 | $-0.06507$ | $-0.06506$ |

The direct sums add the Coulomb potentials of individual point charges, damped laterally by $e^{-r^2/w^2}$ with $w=15a$ and $30a$ and extrapolated in $1/w^2$. They use no Fourier series.

The ratio $J_3/J_2=0.002642$ equals $D$ to the digits shown, while $J_2/J_1=0.00220$ is 17% below it. Corrections to the leading form explain this. The first of them is $\eta_1=43.9\times0.00264=0.12$ at $n=1$, but only $\eta_2=0.0003$ at $n=2$. At $n=1$ the nearest planes are only $c_0-d=0.063$ nm apart, and higher components still count; together they raise $|J_1|$ by 20% over its leading form. Close packing excludes equal adjacent letters, so $J_1$ does not enter a polytype energy. The single exponential is good from $n=2$ on, where it first matters.

The potential itself shows the same fall. Above a Si column minus above a B site, it is $-24.9$ mV at height $2c_0$ and $-0.066$ mV at $3c_0$. Meanwhile the average stays at $-20.8$ V above the unit and $+20.8$ V below it. This step of 41.6 V belongs to bare, unscreened charges of a full $e$; it is not a voltage to be expected in a crystal.

## 8. From couplings to polytypes

Let $p_n$ be the fraction of units whose $n$th neighbour above has the same letter. Each pair contributes $W_n(\boldsymbol\delta)$, plus $J_n$ if the letters agree. The first part, the energy inside a unit and the laterally averaged part are common to all polytypes, so

$$E=E_0+\sum_{n\ge2}p_nJ_n .$$

| polytype | letters | $p_2$ | $p_3$ | $p_4$ |
|---|---|---|---|---|
| 3C | ABC | 0 | 1 | 0 |
| 2H | AB | 1 | 0 | 1 |
| 4H | ABCB | 1/2 | 0 | 1 |
| 6H | ABCACB | 1/3 | 1/3 | 1/3 |

Terms beyond $J_4=-0.0002$ meV are negligible here. Relative to 3C,

$$E_{2H}-E_{3C}\simeq J_2-J_3+J_4=-24.57\ \text{meV},$$
$$E_{4H}-E_{3C}\simeq\tfrac12J_2-J_3+J_4=-12.25\ \text{meV},$$
$$E_{6H}-E_{3C}\simeq\tfrac13(J_2-2J_3+J_4)=-8.17\ \text{meV}$$

per Si-C pair. Three-dimensional Ewald sums over the complete crystals, with conducting boundary conditions, give $-24.5667$, $-12.2509$ and $-8.1672$ meV, equal to the layer sums to all printed digits. The differences are small parts of a Coulomb energy of $-12.5$ eV per pair.

The Ewald energies also yield the decay factor without the layer formula. From the table, $E_{3C}-2E_{4H}+E_{2H}\simeq J_3-J_4$ and $2(E_{2H}-E_{4H})\simeq J_2$. Their ratio should be $D(1-D)=0.002635$, and the Ewald energies give $0.002635$.

To about 0.3% of the 2H–3C difference, this model reduces to $E-E_{3C}\simeq p_2J_2$. Point-charge electrostatics therefore acts as a second-neighbour interaction between units.

## 9. What changes the result

**Screening.** In a uniform uniaxial dielectric with relative permittivities $\varepsilon_\perp$ in the plane and $\varepsilon_\parallel$ along the axis, the equation of Section 3 becomes

$$\varepsilon_\parallel V_{\mathbf G}''-\varepsilon_\perp G^2V_{\mathbf G}=-\frac{q}{\varepsilon_0A}\,\delta(z).$$

The decay constant is now $\kappa=G\sqrt{\varepsilon_\perp/\varepsilon_\parallel}$. The slope condition $2\varepsilon_\parallel\kappa C=q/(\varepsilon_0A)$ gives $C=q/(2\varepsilon_0AG\sqrt{\varepsilon_\perp\varepsilon_\parallel})$. In $J_n$, every exponent takes $\kappa$ and the prefactor is divided by $\sqrt{\varepsilon_\perp\varepsilon_\parallel}$. With rough electronic values 6.5 and 6.7, $D$ rises by roughly a tenth to 0.0029, and $J_2$ shrinks from $-24.6$ to $-4.2$ meV. This is an estimate of size: the lateral wavelength $2\pi/G_1=0.27$ nm is atomic, and a macroscopic permittivity need not hold there.

**Extended charges.** Replace each point by a spherical Gaussian cloud of width $\sigma$ per axis, narrow compared with the gap between planes. Lateral averaging multiplies a component by $e^{-G^2\sigma^2/2}$. Vertical averaging of $e^{-Gz}$ multiplies it by $e^{+G^2\sigma^2/2}$. The product is 1, so the cloud acts as a point as long as clouds on facing planes do not overlap. For $J_2$ in the present geometry, with both charges spread, the reduction is 0.1% at $\sigma=0.05$ nm but 15% at $0.07$ nm, so broad valence clouds need not behave as points. The same cancellation holds for independent, isotropic Gaussian vibrations.

If the motion were purely in the plane, the vertical factor would be missing. Two ions would then multiply the leading term by $e^{-G_1^2u^2}$, where $u^2$ is the mean-square displacement per axis. For $u^2=5\times10^{-5}$ nm², a rough value near 1000 K, this is 0.973, a loss of 3% for purely in-plane motion. A Debye estimate at 2500 K gives $1.3$ to $1.8\times10^{-4}$ nm² and a loss of 7 to 10%. The factor is the same for all $n$ and leaves $D$ unchanged.

**Bond charge.** Electrons displaced towards a bond are not spherical about the ion. Moving the whole negative charge 0.01 nm down towards the Si atom of the same unit, with $q$, $a$ and $c_0$ fixed, multiplies $J_2$ by 0.79. This shift along the vertical bond alone overstates the effect of a bond charge: if the charge is split into four quarters moved equally along the four bonds, its centre hardly moves, and $2(E_{2H}-E_{4H})$ is multiplied by 0.998 for 0.01 nm and by 0.78 for 0.05 nm, while the energy ratio of Section 8 stays at 0.00264. The prefactor is thus sensitive to the charge model, while the exponent is not.

**Longer lateral periods.** If charges order in an $m\times m$ supercell, the shortest reciprocal vector is $G_1/m$, and the corresponding components decay by $D^{1/m}$ per bilayer. For $m=2$ this is 0.051 instead of 0.0026. Without lateral periodicity, at island edges or with random dopants, arbitrarily small wavevectors occur and the exponential law does not apply.

**The real material.** The geometry above is close to that of 4H-SiC, so $D$ is representative for rigid charges. The energies are not predictions. A full unscreened $e$ per ion is a model choice, and $J_n$ scales as $q^2$: half the charge gives a quarter of the energy. The model makes 2H the most stable of the four polytypes, which should not be read as the real order. The common geometry is also an assumption: raising $c_0/a$ of 2H from 0.8165 to 0.8205, with $d=\tfrac34c_0$, moves its point-charge energy by 21 meV per pair at fixed $a$, as much as $J_2$, and by under 1 meV at fixed volume. Among the assumptions that fail in the crystal is rigidity. Electrons respond to the stacking, and their band energy and charge transfer need not follow $e^{-G_1c_0}$. Screening alone moves $J_2$ by a factor of about six in the estimate above; the other electronic terms are not sized here and require an electronic-structure calculation.

## 10. Implementation

For numerical work, use the form without large hyperbolic functions:

$$J_n=-\frac{q^2}{2\varepsilon_0A}\,\frac32\sum_{h+k\,\not\equiv\,0\ (\mathrm{mod}\ 3)}\frac{e^{-G(nc_0-d)}\,(1-e^{-Gd})^2}{G}.$$

It avoids the overflow of $\cosh Gd$ at large $G$. For $n\ge2$ in the present geometry, the six vectors of length $G_1$ suffice to 0.03% of $J_n$. For $n=1$ successive terms fall slowly, as $e^{-G(c_0-d)}$ with $G_1(c_0-d)=1.48$, and the sum must run well beyond the first group.

When $J_n$ is to be extracted from total energies, the required precision follows from its size. With $q=1\,e$, $J_3$ is 0.065 meV per pair in a total of 12.5 eV, and the combination $E_{3C}-2E_{4H}+E_{2H}$ can contain up to four times the error of a single energy. Energies must therefore be converged to about one part in $10^7$ to fix $J_3$ to within a tenth. The printed values are collected in the numerical output below.

## Calculated quantities

```
lattice constant a = 0.308 nm (rough 4H-SiC)
bilayer height c0 = 0.252 nm (rough 4H-SiC)
vertical Si-C distance d = 0.189 nm
cell area A = 0.08215 nm^2
Coulomb constant K = 1.43996 eV nm
shortest reciprocal vector G1 = 23.556 1/nm
decay length 1/G1 = 0.04245 nm
exponent G1*c0 = 5.9361
G1*d = 4.4521
decay factor per bilayer = 0.002642
inverse decay factor = 378.4
c0/a = 0.8182, ideal value = 0.8165
ideal exponent = 5.9238
ideal decay factor = 0.002675
inverse ideal decay factor = 373.8
star |G|/G1 = 1.000: same 6, different -3.0
star |G|/G1 = 1.732: same 6, different 6.0
star |G|/G1 = 2.000: same 6, different -3.0
average potential above unit = -20.814 V
average potential below unit = 20.814 V
potential step across unit = 41.629 V
corrugation at 1 c0, series = -11324 mV
corrugation at 2 c0, series = -24.922 mV
corrugation at 3 c0, series = -0.065833 mV
J_1, series = -11214 meV per pair
J_2, series = -24.632 meV per pair
J_3, series = -0.065066 meV per pair
J_4, series = -0.00017193 meV per pair
J_1, direct sum = -11214 meV per pair
J_2, direct sum = -24.632 meV per pair
J_3, direct sum = -0.065064 meV per pair
J_1, first star only = -9318.8 meV per pair
J_2, first star only = -24.624 meV per pair
J_2/J_1, series = 0.002196
J_3/J_2, series = 0.002642
J_3/J_2, direct sum = 0.002641
J_3/J_2 estimate, Ewald energies = 0.002635
E(3C), Ewald = -12.497280 eV per pair
E(2H)-E(3C): Ewald -24.5667, layers -24.5667 meV per pair
E(4H)-E(3C): Ewald -12.2509, layers -12.2509 meV per pair
E(6H)-E(3C): Ewald -8.1672, layers -8.1672 meV per pair
3C same-letter fractions p2, p3, p4 = 0.000, 1.000, 0.000
2H same-letter fractions p2, p3, p4 = 1.000, 0.000, 1.000
4H same-letter fractions p2, p3, p4 = 0.500, 0.000, 1.000
6H same-letter fractions p2, p3, p4 = 0.333, 0.333, 0.333
rough permittivities: in-plane 6.5, axial 6.7
decay factor with anisotropic screening = 0.002889
J_2 with electronic screening = -4.1665 meV per pair
J_2 ratio for 0.01 nm charge-centre shift = 0.7851
rough hot mean-square displacement = 5.0e-05 nm^2
J_2 ratio, purely in-plane vibration = 0.9726
```
